# Does the narrow-line limit survive in Ga$_{1-x}$In$_x$As?

**Lecturer:** Take one LO branch of the alloy with $\omega(q)=\omega_0-Dq^2$ and $D>0$. Frequencies are in wavenumbers. Disorder confines the phonon amplitude to an envelope $e^{-2r^2/L^2}$. The squared Fourier transform of that envelope weights the wavevectors, so

$$I(\omega)\propto\int d^3q\,\frac{e^{-q^2L^2/4}}{[\omega-\omega(q)]^2+(\Gamma_0/2)^2}.$$

The integral runs over all $q$, and $\Gamma_0$ is the full width at half maximum of each Lorentzian. Let $\delta=\omega_0-\omega$, positive towards low frequency.

**Student:** And then the peak sits at $\delta=2D/L^2$. Where did $\Gamma_0$ go?

**Lecturer:** That is the assumption to examine. For $\Gamma_0\to0$ each Lorentzian becomes proportional to a delta function at $\delta=Dq^2$. The shell factor $q^2\,dq$ then gives

$$I\propto\sqrt{\delta}\,e^{-\delta L^2/4D}\qquad(\delta>0).$$

Its maximum is at $2D/L^2$ and its mean at $6D/L^2$.

**Student:** A Lorentzian is symmetric. Why should symmetric broadening move the peak at all?

**Lecturer:** Because the profile being broadened is not symmetric. Scale the variables:

$$t=\frac{\delta L^2}{4D},\qquad g=\frac{\Gamma_0L^2}{8D},\qquad f(t)=\sqrt t\,e^{-t}.$$

Up to a constant factor, the line is

$$F(t,g)=\frac g\pi\int_0^\infty\frac{f(u)\,du}{(u-t)^2+g^2}.$$

The narrow-line limit is $g\to0$, with its peak at $t=1/2$.

**Student:** Then expand the integrand in $g$.

**Lecturer:** At $g=0$ the denominator vanishes at $u=t$, so do the integral first. With $z=t+ig$, $F$ is $1/\pi$ times the imaginary part of

$$G(z)=\int_0^\infty\frac{f(u)}{u-z}\,du=\int_{-\infty}^{\infty}\frac{v^2e^{-v^2}}{v^2-z}\,dv=\sqrt\pi+z\,e^{-z}J(1),$$

where $u=v^2$ and

$$J(\lambda)=\int_{-\infty}^{\infty}\frac{e^{-\lambda(v^2-z)}}{v^2-z}\,dv.$$

**Student:** That still has the same denominator.

**Lecturer:** Differentiation removes it: $J'(\lambda)=-\sqrt{\pi/\lambda}\,e^{\lambda z}$. The starting value is $J(0)=i\pi/\sqrt z$, with the root in the upper half plane. Integrating from 0 to 1 gives

$$J(1)=\frac{\pi}{\sqrt z}\left[i-\operatorname{erfi}\sqrt z\right],\qquad \operatorname{erfi}(x)=\frac{2}{\sqrt\pi}\int_0^x e^{y^2}dy.$$

Therefore

$$F(t,g)=\operatorname{Im}\left\{\sqrt z\,e^{-z}\left[i-\operatorname{erfi}\sqrt z\right]\right\}.$$

This function is analytic around any $t>0$, so now you may expand.

**Student:** To first order, $z=t+ig$ adds $ig$ times the derivative. The imaginary part becomes

$$F\simeq f(t)-g\,k'(t),\qquad k(t)=f(t)\operatorname{erfi}\sqrt t.$$

**Lecturer:** Good. The product rule gives

$$k'=f'\operatorname{erfi}\sqrt t+\frac1{\sqrt\pi},\qquad k''=f''\operatorname{erfi}\sqrt t+f'\,\frac{e^t}{\sqrt{\pi t}}.$$

At the old peak $f'=0$, so $k''=f''\operatorname{erfi}(1/\sqrt2)$. Setting $\partial F/\partial t=0$ to first order gives $(t-1/2)f''=g\,f''\operatorname{erfi}(1/\sqrt2)$. The curvature cancels:

$$t_{\rm peak}\simeq\frac12+g\operatorname{erfi}\frac1{\sqrt2},\qquad \boxed{\delta_{\rm peak}\simeq\frac{2D}{L^2}+\frac{\Gamma_0}{2}\operatorname{erfi}\frac1{\sqrt2}}$$

The coefficient $\operatorname{erfi}(1/\sqrt2)$ is 0.953.

**Student:** I don't believe it. The correction contains neither $L$ nor $D$. Let $L\to\infty$, and a perfect crystal would have its line displaced by a fixed fraction of $\Gamma_0$.

**Lecturer:** Your objection identifies the condition. The expansion is in $g=\Gamma_0L^2/8D$, not in $\Gamma_0$ alone. At fixed $\Gamma_0$ and $D$, letting $L$ grow makes $g$ grow and takes you out of the expansion. For large $g$, start from the full peak condition,

$$\int_0^\infty\frac{f(u)(u-t)}{[(u-t)^2+g^2]^2}\,du=0.$$

**Student:** For large $g$ the denominator is nearly constant, so $t$ is the mean of $u$ under the weight $f$. That is $3/2$.

**Lecturer:** And the next term uses the third central moment, which is 3:

$$t_{\rm peak}\simeq\frac32-\frac6{g^2},\qquad \delta_{\rm peak}\to\frac{6D}{L^2}\quad(g\to\infty).$$

So the shift does vanish for the perfect crystal. The broad line peaks at the mean of the narrow-line profile.

**Student:** Which limit applies to the alloy?

**Lecturer:** Let me use a model of the Ga$_{1-x}$In$_x$As mode with assumed $D$ = 1 cm$^{-1}$ nm$^2$ and assumed $L$ = 5 nm. In this model the composition acts on the shift through $D$, $L$ and $\Gamma_0$. I take three assumed linewidths, the last as the model's working value and the other two to test the expansion. The final column solves the full peak condition numerically. All widths and shifts are in cm$^{-1}$.

| $\Gamma_0$ | $g$ | Narrow-line shift | First correction | Their sum | Full peak shift |
|---|---|---|---|---|---|
| 0.02 | 0.0625 | 0.0800 | 0.00953 | 0.0895 | 0.0888 |
| 0.2 | 0.625 | 0.0800 | 0.0953 | 0.175 | 0.137 |
| 3 | 9.38 | 0.0800 | 1.43 | 1.51 | 0.232 |

**Student:** In the last row the "correction" is 17.9 times the term it corrects!

**Lecturer:** So there it cannot be used as a correction. It tells you that the narrow-line assumption has failed for these parameters. The full shift is 2.89 times the narrow-line value, and it lies 3.5 percent below $6D/L^2$ = 0.240 cm$^{-1}$.

**Student:** How narrow would the line have to be for the old formula?

**Lecturer:** Ask that the first correction be a tenth of $2D/L^2$. Then

$$\Gamma_0=\frac{2D}{5L^2\operatorname{erfi}(1/\sqrt2)},$$

which is 0.0168 cm$^{-1}$ here. The working linewidth is 179 times larger.

**Student:** Suppose I know $D$ and read $L$ from a peak shift. Does the choice of limit matter?

**Lecturer:** The narrow-line formula gives $L=\sqrt{2D/\delta_{\rm peak}}$, and the broad-line limit gives $L=\sqrt{6D/\delta_{\rm peak}}$. Using the first where the second holds makes $L$ too small by a factor $\sqrt3$. So compute $g$ with the $L$ you obtained. If it is not small, solve the full peak condition instead.